# Where the conduction g factor of AlGaAs changes sign: verification in Python

```python
"""Conduction-band g factor of Al(x)Ga(1-x)As and its change of sign.

Result under test:
    g(x) = g_free - R(x) + remote,   R = 2 EP SO / (3 GAP (GAP + SO)),
with GAP the direct gap, SO the valence spin-orbit splitting, EP the Kane
energy (all eV) and 'remote' a constant fixed by g = -0.44 at x = 0.
The independent road is diagonalization of the eight-band Hamiltonian in a
magnetic field; g is read from the lowest conduction Landau level.
Material parameters are rough typical low-temperature values.
"""
import numpy as np
from scipy.constants import physical_constants, k as k_boltz, e as e_charge
from scipy.optimize import brentq

HARTREE = physical_constants["Hartree energy in eV"][0]
FIELD_AU = physical_constants["atomic unit of mag. flux density"][0]
BOHR_NM = physical_constants["Bohr radius"][0] * 1e9
G_FREE = abs(physical_constants["electron g factor"][0])

G_GAAS = -0.44                      # calibration input
GAP = (1.52, 3.10)                  # eV, GaAs and AlAs, direct gap
SO = (0.34, 0.28)                   # eV
EP = (29.0, 21.0)                   # eV
BOWING = 0.20                       # eV
X_GAP = (1.98, 2.24)                # eV, gap to the X valley
X_MAX = 0.38                        # search range in aluminium fraction


def mix(pair, x):
    return (1 - x) * pair[0] + x * pair[1]


def alloy(x, bowing=BOWING, ep_scale=1.0, gap_shift=0.0):
    gap = mix(GAP, x) - bowing * x * (1 - x) + gap_shift
    return gap, mix(SO, x), ep_scale * mix(EP, x)


def roth(gap, so, ep):
    return 2 * ep * so / (3 * gap * (gap + so))


def inverse_mass(gap, so, ep):
    return 1 + ep / 3 * (2 / gap + 1 / (gap + so))


# ---------- eight-band Hamiltonian in a field along z, atomic units ----------
SIGMA = [np.array([[0, 1], [1, 0]], complex),
         np.array([[0, -1j], [1j, 0]]),
         np.array([[1, 0], [0, -1]], complex)]
ORBITAL_L = [np.zeros((4, 4), complex) for _ in range(3)]   # order S, X, Y, Z
for c, a, b in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    ORBITAL_L[c][a + 1, b + 1] = -1j
    ORBITAL_L[c][b + 1, a + 1] = 1j
S_PROJ = np.diag([1, 0, 0, 0]).astype(complex)
P_PROJ = np.eye(4) - S_PROJ


def kron3(orbital, spin, oscillator):
    return np.kron(np.kron(orbital, spin), oscillator)


def eight_band(gap, so, ep, remote, field, kz=0.0, n_osc=6):
    """Return H and the conserved angular momentum F; field and kz in a.u."""
    gap, so, ep = gap / HARTREE, so / HARTREE, ep / HARTREE
    lower = np.diag(np.sqrt(np.arange(1, n_osc)), 1).astype(complex)
    raise_ = lower.conj().T
    number = np.diag(np.arange(n_osc)).astype(complex)
    one_s, one_o = np.eye(2), np.eye(n_osc)
    momentum = [np.sqrt(field / 2) * (lower + raise_),
                np.sqrt(field / 2) * (raise_ - lower) / 1j,
                kz * one_o]
    h = kron3(gap * S_PROJ - so / 3 * P_PROJ, one_s, one_o)
    h = h + kron3(np.eye(4), one_s,
                  field * (number + one_o / 2) + kz**2 / 2 * one_o)
    h = h + field / 4 * kron3(G_FREE * np.eye(4) + remote * S_PROJ,
                              SIGMA[2], one_o)
    for axis in range(3):
        h = h + so / 3 * kron3(ORBITAL_L[axis], SIGMA[axis], one_o)
        link = np.zeros((4, 4), complex)
        link[0, axis + 1], link[axis + 1, 0] = -1j, 1j
        h = h + np.sqrt(ep / 2) * kron3(link, one_s, momentum[axis])
    f = (kron3(np.eye(4), one_s, number) + kron3(ORBITAL_L[2], one_s, one_o)
         + kron3(np.eye(4), SIGMA[2] / 2, one_o))
    return h, f


def g_at_field(params, remote, tesla, kz=0.0, n_osc=6):
    """Spin splitting of the lowest conduction level over mu_B B.

    Adding offset*F (F commutes with H) moves the two spin levels apart by
    a known amount, so that they are told apart even when g is zero.
    """
    field = tesla / FIELD_AU
    h, f = eight_band(*params, remote, field, kz, n_osc)
    offset = 4 * field
    levels = np.linalg.eigvalsh(h + offset * f)
    levels = levels[levels > params[0] / HARTREE / 2]
    return (levels[1] - levels[0] - offset) / (field / 2)


def g_zero_field(params, remote, kz=0.0, tesla=0.1, n_osc=6):
    return (2 * g_at_field(params, remote, tesla / 2, kz, n_osc)
            - g_at_field(params, remote, tesla, kz, n_osc))


def kinetic_energy(params, kz):
    """Conduction energy above the edge at zero field, hartree."""
    h, _ = eight_band(*params, 0.0, 0.0, kz, 1)
    levels = np.linalg.eigvalsh(h)
    edge = params[0] / HARTREE
    return levels[levels > edge / 2][0] - edge


# ---------- tests of the formulas against the diagonalization ----------
h_test, f_test = eight_band(*alloy(0.0), 0.0, 1e-4, 0.01)
assert np.allclose(h_test, h_test.conj().T, atol=1e-14)
assert np.max(abs(h_test @ f_test - f_test @ h_test)) < 1e-13
roth_error = 0.0
for case in [alloy(0.0), alloy(0.2), alloy(1.0), (1.0, 0.8, 25.0)]:
    error = abs(g_zero_field(case, 0.0) - (G_FREE - roth(*case)))
    roth_error = max(roth_error, error)
    k_small = 1e-3
    inv_m_num = 2 * kinetic_energy(case, k_small) / k_small**2
    assert abs(inv_m_num / inverse_mass(*case) - 1) < 1e-3  # nonparabolicity
assert roth_error < 2e-5            # leftover of the field extrapolation
g_no_so = g_zero_field((1.52, 0.0, 29.0), 0.0)
assert abs(g_no_so - G_FREE) < 2e-5

# ---------- calibration and crossing ----------
r0 = roth(*alloy(0.0))
remote = G_GAAS - G_FREE + r0


def g_alloy(x, remote_value=remote, **changes):
    return G_FREE - roth(*alloy(x, **changes)) + remote_value


def crossing(calibrate=True, **changes):
    shift = G_GAAS - G_FREE + roth(*alloy(0.0, **changes)) if calibrate else 0.0
    return brentq(lambda x: g_alloy(x, shift, **changes), 0.0, X_MAX)


x0 = crossing()
grid = np.linspace(0, X_MAX, 200)
assert np.all(np.diff(g_alloy(grid)) > 0)       # hence one root only
x0_eight = brentq(lambda x: g_zero_field(alloy(x), remote), 0.02, 0.3)
assert abs(x0_eight - x0) < 1e-5

gap0, so0, ep0 = alloy(0.0)
gap_slope = GAP[1] - GAP[0] - BOWING
so_slope, ep_slope = SO[1] - SO[0], EP[1] - EP[0]
parts = {"EP": -ep_slope / ep0, "SO": -so_slope / so0,
         "gap": gap_slope / gap0,
         "gap+SO": (gap_slope + so_slope) / (gap0 + so0)}
kappa = sum(parts.values())
step = 1e-4
kappa_num = -(np.log(roth(*alloy(step))) - np.log(roth(*alloy(-step)))) / (2 * step)
assert abs(kappa - kappa_num) < 1e-6
x_line = -G_GAAS / (kappa * r0)
x_exp = np.log(r0 / (r0 + G_GAAS)) / kappa
assert x_line < x_exp < x0
slope0 = (g_alloy(x0 + step) - g_alloy(x0 - step)) / (2 * step)
g_alas = g_alloy(1.0)
x_wrong = -G_GAAS / (g_alas - G_GAAS)
assert x_wrong > 1.5 * x0

# ---------- convergence ----------
p0 = alloy(x0)
basis_shift = abs(g_zero_field(p0, remote, n_osc=9)
                  - g_zero_field(p0, remote, n_osc=5))
field_shift = abs(g_zero_field(p0, remote, tesla=0.2)
                  - g_zero_field(p0, remote, tesla=0.1))
assert basis_shift < 1e-6 and field_shift < 2e-5

# ---------- neglected effects ----------
cal = [crossing(ep_scale=s) for s in (0.9, 1.1)]
raw = [crossing(False, ep_scale=s) for s in (0.9, 1.1)]
assert abs(cal[1] - cal[0]) < abs(raw[1] - raw[0])
bow = [crossing(bowing=b) for b in (0.0, 0.4)]
UPPER, UPPER_SLOPE = 3.0, -1.5      # eV, upper p levels above conduction edge
x_remote = brentq(lambda x: g_alloy(
    x, remote * (UPPER / (UPPER + UPPER_SLOPE * x))**2), 0.0, X_MAX)
g_5t = g_at_field(p0, remote, 5.0)
density = 1e17                      # cm^-3
k_fermi = (3 * np.pi**2 * density * 1e-21)**(1 / 3)     # 1/nm
k_box = np.pi / 10.0                                    # 1/nm
motion = []
for k_nm in (k_fermi, k_box):
    k_au = k_nm * BOHR_NM
    motion.append((k_nm, 1e3 * HARTREE * kinetic_energy(p0, k_au),
                   g_zero_field(p0, remote, k_au)))
x_valley = mix(X_GAP, x0) - p0[0]
assert x_valley > 5 * k_boltz * 300 / e_charge
GAP_WARM = -0.10                    # eV, rough shift from 0 to 300 K
g_warm = g_alloy(0.0, gap_shift=GAP_WARM)
x_warm = brentq(lambda x: g_alloy(x, gap_shift=GAP_WARM), 0.0, X_MAX)

# ---------- output ----------
print(f"gap GaAs, AlAs: {GAP[0]:.2f}, {GAP[1]:.2f} eV; bowing {BOWING:.2f} eV")
print(f"spin-orbit GaAs, AlAs: {SO[0]:.2f}, {SO[1]:.2f} eV")
print(f"Kane energy GaAs, AlAs: {EP[0]:.1f}, {EP[1]:.1f} eV")
print(f"free-electron g: {G_FREE:.4f}; input g of GaAs: {G_GAAS:.2f}")
print(f"Roth term R(0): {r0:.4f}")
print(f"g of GaAs without remote bands: {G_FREE - r0:.4f}")
print(f"remote correction: {remote:.4f}")
print(f"conduction mass of GaAs in model: {1 / inverse_mass(*alloy(0)):.4f} m_e")
print(f"largest error of Roth formula, 4 cases: {roth_error:.1e}")
print(f"eight-band g without spin-orbit: {g_no_so:.4f}")
for name, value in parts.items():
    print(f"part of kappa from {name}: {value:.4f}")
print(f"kappa: {kappa:.4f}; initial slope dg/dx: {kappa * r0:.3f}")
print(f"x0, straight-line estimate: {x_line:.4f}")
print(f"x0, exponential estimate: {x_exp:.4f}")
print("x, gap (eV), SO (eV), EP (eV), R, g:")
for x in (0.0, 0.05, 0.10, 0.15, 0.20):
    q = alloy(x)
    print(f"  {x:.2f} {q[0]:.4f} {q[1]:.4f} {q[2]:.2f} {roth(*q):.4f} {g_alloy(x):+.4f}")
print(f"x0, full equation: {x0:.4f}")
print(f"x0, eight-band diagonalization: {x0_eight:.4f}")
print(f"at x0: gap {p0[0]:.4f} eV, SO {p0[1]:.4f} eV, EP {p0[2]:.3f} eV")
print(f"at x0: R {roth(*p0):.4f}, slope dg/dx {slope0:.3f}")
print(f"model g of AlAs: {g_alas:.3f}; x0 if g is made linear: {x_wrong:.3f}")
print(f"shift of g, 5 to 9 oscillator states: {basis_shift:.1e}")
print(f"shift of g, extrapolation from 0.2 or 0.1 T: {field_shift:.1e}")
print(f"x0 for EP -10%, +10%, calibrated: {cal[0]:.4f}, {cal[1]:.4f}")
print(f"x0 for EP -10%, +10%, no remote term: {raw[0]:.4f}, {raw[1]:.4f}")
print(f"x0 for bowing 0.0, 0.4 eV: {bow[0]:.4f}, {bow[1]:.4f}")
print(f"upper p levels: {UPPER:.1f} eV above edge, slope {UPPER_SLOPE:.1f} eV per x")
print(f"x0 with remote term varying accordingly: {x_remote:.4f}")
print(f"g at x0 in 5 T: {g_5t:+.4f}")
for label, (k_nm, energy, g_move) in zip(("Fermi, 1e17 cm^-3", "10 nm box"), motion):
    print(f"{label}: k {k_nm:.4f} 1/nm, energy {energy:.2f} meV, g at x0 {g_move:+.4f}")
print(f"X valley above Gamma at x0: {x_valley:.3f} eV")
print(f"thermal energy at 300 K: {k_boltz * 300 / e_charge:.4f} eV")
print(f"gap shift {GAP_WARM:.2f} eV put into formula: g GaAs {g_warm:.3f}, x0 {x_warm:.4f}")
print("no test failed")
```

It prints:

```
gap GaAs, AlAs: 1.52, 3.10 eV; bowing 0.20 eV
spin-orbit GaAs, AlAs: 0.34, 0.28 eV
Kane energy GaAs, AlAs: 29.0, 21.0 eV
free-electron g: 2.0023; input g of GaAs: -0.44
Roth term R(0): 2.3250
g of GaAs without remote bands: -0.3227
remote correction: -0.1173
conduction mass of GaAs in model: 0.0529 m_e
largest error of Roth formula, 4 cases: 3.7e-07
eight-band g without spin-orbit: 2.0023
part of kappa from EP: 0.2759
part of kappa from SO: 0.1765
part of kappa from gap: 0.9079
part of kappa from gap+SO: 0.7097
kappa: 2.0699; initial slope dg/dx: 4.813
x0, straight-line estimate: 0.0914
x0, exponential estimate: 0.1014
x, gap (eV), SO (eV), EP (eV), R, g:
  0.00 1.5200 0.3400 29.00 2.3250 -0.4400
  0.05 1.5895 0.3370 28.60 2.0983 -0.2133
  0.10 1.6600 0.3340 28.20 1.8970 -0.0120
  0.15 1.7315 0.3310 27.80 1.7178 +0.1673
  0.20 1.8040 0.3280 27.40 1.5578 +0.3272
x0, full equation: 0.1032
x0, eight-band diagonalization: 0.1032
at x0: gap 1.6645 eV, SO 0.3338 eV, EP 28.175 eV
at x0: R 1.8850, slope dg/dx 3.768
model g of AlAs: 1.511; x0 if g is made linear: 0.226
shift of g, 5 to 9 oscillator states: 1.3e-09
shift of g, extrapolation from 0.2 or 0.1 T: 6.6e-08
x0 for EP -10%, +10%, calibrated: 0.1163, 0.0927
x0 for EP -10%, +10%, no remote term: 0.0214, 0.1207
x0 for bowing 0.0, 0.4 eV: 0.0938, 0.1143
upper p levels: 3.0 eV above edge, slope -1.5 eV per x
x0 with remote term varying accordingly: 0.1068
g at x0 in 5 T: +0.0135
Fermi, 1e17 cm^-3: k 0.1436 1/nm, energy 13.25 meV, g at x0 +0.0393
10 nm box: k 0.3142 1/nm, energy 61.93 meV, g at x0 +0.1731
X valley above Gamma at x0: 0.342 eV
thermal energy at 300 K: 0.0259 eV
gap shift -0.10 eV put into formula: g GaAs -0.745, x0 0.1579
no test failed
```
